\section*{Evaluating the three-loop electron anomaly coefficient despite large cancellations}

\section*{Question}

I am trying to evaluate the Laporta--Remiddi closed form of the three-loop coefficient in the electron's anomalous magnetic moment. With $a_4=\mathrm{Li}_4(1/2)$ and $L=\ln 2$, my copy reads
\begin{align}
A_3={}&\frac{83}{72}\pi^2\zeta(3)-\frac{215}{24}\zeta(5)
+\frac{100}{3}\left[a_4+\frac{L^4}{24}-\frac{\pi^2L^2}{24}\right]
\nonumber\\
&-\frac{239}{2160}\pi^4+\frac{139}{18}\zeta(3)
-\frac{298}{9}\pi^2L+\frac{17101}{810}\pi^2+\frac{28259}{5184}.
\label{eq:closed}
\end{align}
The answer should be $1.181241456$. I worked out each term to four significant digits, added them, and got $1.2296$. That is wrong in the second decimal, although every term was good to better than a tenth of a percent.

I was told to expect cancellation among terms ``up to a hundred times larger'' than the result. Is that enough to explain my error, or have I miscopied a coefficient? And how do I compute $\mathrm{Li}_4(1/2)$ so that I know how many of its digits to trust?

\section*{Answer}

Your copy is consistent with the quoted value, and rounding accounts for the whole discrepancy. The cancellation is stronger than you were told: the largest term is almost two hundred times the result.

\subsection*{What the number means}

The convention is
\begin{equation}
a_e=\frac{g_e-2}{2}=\sum_{n\ge1}A_n\left(\frac{\alpha}{\pi}\right)^n ,
\end{equation}
with $\alpha$ the on-shell fine-structure constant and only photons and electrons in the diagrams. Loops of heavier leptons, hadronic effects and weak effects are separate contributions. All quantities here are pure numbers.

I take \eqref{eq:closed} as given. Deriving it from the three-loop diagrams is a different and far longer task. What can be settled here is its numerical value, and how well that value guards against a copying error.

\subsection*{Computing $\mathrm{Li}_4(1/2)$ with a known error}

The definition $\mathrm{Li}_4(z)=\sum_{n\ge1}z^n/n^4$ at $z=1/2$ gives
\begin{equation}
a_4=\sum_{n=1}^{N}\frac{1}{2^n n^4}+R_N,\qquad
R_N=\sum_{n=N+1}^{\infty}\frac{1}{2^n n^4}.
\end{equation}
Every term of $R_N$ is positive, so $R_N$ exceeds its first term. For an upper bound, replace each $n^{-4}$ by its largest value in the remainder, $(N+1)^{-4}$, and use $\sum_{n>N}2^{-n}=2^{-N}$:
\begin{equation}
\frac{1}{2^{N+1}(N+1)^4}<R_N<\frac{1}{2^{N}(N+1)^4}.
\label{eq:bound}
\end{equation}
The bounds differ by a factor of two. To see which is closer for large $N$, put $n=N+k$ and divide by the upper bound:
\begin{equation}
2^N(N+1)^4R_N=\sum_{k\ge1}2^{-k}\left(1+\frac{k-1}{N+1}\right)^{-4}
= 1-\frac{4}{N+1}+O(N^{-2}).
\end{equation}
The last step uses $(1+x)^{-4}=1-4x+\dots$ together with $\sum_k2^{-k}=1$ and $\sum_k2^{-k}(k-1)=2-1=1$. The remainder therefore approaches the upper bound.

Since $a_4$ enters with the factor $100/3$, stopping after $N$ terms makes $A_3$ too small by $(100/3)R_N$:
\begin{center}
\begin{tabular}{rlll}
$N$ & $R_N$ & upper bound & error in $A_3$\\
5 & $1.671\times10^{-5}$ & $2.411\times10^{-5}$ & $5.570\times10^{-4}$\\
10 & $5.197\times10^{-8}$ & $6.670\times10^{-8}$ & $1.732\times10^{-6}$\\
20 & $4.209\times10^{-12}$ & $4.904\times10^{-12}$ & $1.403\times10^{-10}$\\
30 & $9.031\times10^{-16}$ & $1.008\times10^{-15}$ & $3.010\times10^{-14}$
\end{tabular}
\end{center}
By the upper bound, 26 terms guarantee a truncation error in $A_3$ below $10^{-12}$.

A second route guards against a slip in the summation. Start from
\begin{equation}
\int_0^\infty t^3e^{-nt}\,dt=\frac{3!}{n^4}
\quad\Longrightarrow\quad
\frac1{n^4}=\frac16\int_0^\infty t^3e^{-nt}\,dt .
\end{equation}
Insert this in the series. All terms are positive, so sum and integral may be exchanged, and the sum is geometric with ratio $q=e^{-t}/2$:
\begin{equation}
a_4=\frac16\int_0^\infty t^3\frac{q}{1-q}\,dt
=\frac16\int_0^\infty\frac{t^3}{2e^t-1}\,dt .
\end{equation}
Series and quadrature agree to within $10^{-14}$, and
\begin{equation}
a_4=0.5174790616739 .
\end{equation}

\subsection*{The zeta values need a better method}

The factor $2^{-n}$ is what makes the series for $a_4$ fast. At $z=1$ it is absent, and the remainder falls only as a power of $N$. For $\zeta(s)=\sum_n n^{-s}$ it is about $\int_N^\infty x^{-s}dx=N^{1-s}/(s-1)$, which for $s=3$ is $1/(2N^2)$. Direct summation to twelve decimals would take of order a million terms.

The tail can be summed analytically instead. Let $f(x)=x^{-s}$ and $D=d/dx$. Since $f(x+k)=e^{kD}f(x)$, the tail is formally
\begin{equation}
\sum_{k\ge0}f(N+k)=\frac{1}{1-e^D}f(N)=-\frac{1}{e^D-1}f(N).
\end{equation}
From $1/(e^x-1)=-\tfrac12+\tfrac12\coth(x/2)$ and $\coth y=1/y+y/3-y^3/45+2y^5/945-\dots$,
\begin{equation}
\frac1{e^x-1}=\frac1x-\frac12+\frac{x}{12}-\frac{x^3}{720}+\frac{x^5}{30240}-\dots
\end{equation}
Here $-D^{-1}f(N)$ means $\int_N^\infty f\,dx$, because the derivative of that integral with respect to $N$ is $-f(N)$. Hence
\begin{equation}
\sum_{n\ge N}f(n)\simeq\int_N^\infty\! f\,dx+\frac{f}{2}-\frac{f'}{12}
+\frac{f'''}{720}-\frac{f^{(5)}}{30240},
\end{equation}
with $f$ and its derivatives taken at $N$. Odd derivatives of $x^{-s}$ are negative, for example $f'=-sx^{-s-1}$, so the last three signs flip:
\begin{align}
\zeta(s)\simeq{}&\sum_{n=1}^{N-1}\frac1{n^s}+\frac{N^{1-s}}{s-1}
+\frac{N^{-s}}2+\frac{sN^{-s-1}}{12}
-\frac{s(s+1)(s+2)N^{-s-3}}{720}\nonumber\\
&+\frac{s(s+1)(s+2)(s+3)(s+4)N^{-s-5}}{30240}.
\end{align}
This is the Euler--Maclaurin formula. The operator argument does not bound its error, so an independent check is needed. The steps used for $a_4$, with ratio $e^{-t}$ and $\int_0^\infty t^{s-1}e^{-nt}dt=\Gamma(s)/n^s$, give
\begin{equation}
\zeta(s)=\frac1{\Gamma(s)}\int_0^\infty\frac{t^{s-1}}{e^t-1}\,dt .
\end{equation}
With $N=20$ the two routes agree to within $10^{-13}$ for both values:
\begin{equation}
\zeta(3)=1.202056903160,\qquad \zeta(5)=1.036927755143 .
\end{equation}

\subsection*{Adding the terms}

Expand the bracket so that every term is visible. Since $(100/3)/24=100/72=25/18$,
\begin{equation}
\frac{100}{3}\Big[\dots\Big]=\frac{100}{3}a_4+\frac{25}{18}L^4-\frac{25}{18}\pi^2L^2 .
\end{equation}
There are then ten terms $T_i$. Three of them, as examples of the arithmetic, are
\begin{align}
\tfrac{100}{3}\times0.5174790616739&=17.24930206,\\
-\tfrac{215}{24}\times1.036927755143&=-9.28914447,\\
\tfrac{139}{18}\times1.202056903160&=9.28255053 .
\end{align}
The full list, rounded to eight decimals, is:
\begin{center}
\begin{tabular}{lrrr}
term & value & $|T_i|/A_3$ & running sum\\
$\frac{83}{72}\pi^2\zeta(3)$ & $13.67635509$ & 11.6 & $13.67635509$\\
$-\frac{215}{24}\zeta(5)$ & $-9.28914447$ & 7.9 & $4.38721062$\\
$\frac{100}{3}a_4$ & $17.24930206$ & 14.6 & $21.63651267$\\
$\frac{25}{18}L^4$ & $0.32060430$ & 0.3 & $21.95711698$\\
$-\frac{25}{18}\pi^2L^2$ & $-6.58594608$ & 5.6 & $15.37117089$\\
$-\frac{239}{2160}\pi^4$ & $-10.77813554$ & 9.1 & $4.59303536$\\
$\frac{139}{18}\zeta(3)$ & $9.28255053$ & 7.9 & $13.87558589$\\
$-\frac{298}{9}\pi^2L$ & $-226.51604025$ & 191.8 & $-212.64045436$\\
$\frac{17101}{810}\pi^2$ & $208.37049983$ & 176.4 & $-4.26995453$\\
$\frac{28259}{5184}$ & $5.45119599$ & 4.6 & $1.18124146$
\end{tabular}
\end{center}
Carrying more digits gives
\begin{equation}
\boxed{A_3=1.181241456587}
\end{equation}
Your target $1.181241456$ is this number cut off after nine decimals. Rounded to nine decimals it would end in $457$.

\subsection*{Where the cancellation sits}

It happens in two stages. The two largest terms nearly cancel each other:
\begin{equation}
\pi^2\left(\frac{17101}{810}-\frac{298}{9}L\right)
=\pi^2(21.112345679012-22.950873311874)=-18.1455404168 .
\end{equation}
The other eight terms add up to $19.3267818734$, and
\begin{equation}
19.3267818734-18.1455404168=1.1812414566 .
\end{equation}

The sizes of the individual terms belong to this way of writing the answer. They are not contributions of individual diagrams. Keeping the square bracket in \eqref{eq:closed} together, for instance, replaces three terms by the single number $17.24930206+0.32060430-6.58594608=10.98396028$. The list of terms changes, while $A_3$ does not.

\subsection*{Why four digits were not enough}

Suppose each term is known with a relative error $\epsilon_i$, where $|\epsilon_i|\le u$. By the triangle inequality,
\begin{equation}
|\delta A_3|=\Big|\sum_iT_i\epsilon_i\Big|\le u\sum_i|T_i|,
\qquad
\frac{|\delta A_3|}{|A_3|}\le uK,\qquad
K=\frac{\sum_i|T_i|}{|A_3|}.
\label{eq:K}
\end{equation}
Here
\begin{equation}
K=\frac{507.519774}{1.181241457}=429.65,\qquad \log_{10}K=2.63,
\end{equation}
so in the worst case the sum has between two and three fewer reliable digits than its terms.

Rounding to $k$ significant digits means writing $|T|=m\times10^e$ with $1\le m<10$ and changing $m$ by at most $\frac12 10^{1-k}$. Because $m\ge1$, this is also a bound on the relative error, so $u=\frac12 10^{1-k}$. The results are:
\begin{center}
\begin{tabular}{rlll}
$k$ & sum & actual error & bound\\
3 & $0.2710$ & $-0.910$ & $2.54$\\
4 & $1.2296$ & $+0.0484$ & $0.254$\\
6 & $1.180864$ & $-3.77\times10^{-4}$ & $2.54\times10^{-3}$\\
8 & $1.1812412$ & $-2.57\times10^{-7}$ & $2.54\times10^{-5}$\\
11 & $1.1812414538$ & $-2.80\times10^{-9}$ & $2.54\times10^{-8}$
\end{tabular}
\end{center}
The row $k=4$ is your calculation. Most of its error can be traced to two roundings:
\begin{align}
-226.5160\to-226.5&:\quad +0.0160,\\
208.3705\to208.4&:\quad +0.0295 .
\end{align}
Together they give $+0.0455$ of the total $+0.0484$. With three digits the same two terms become $-227$ and $208$, and most of the result is lost.

In a hand calculation it is better to fix the number of decimals than the number of significant digits. Ten terms rounded to $d$ decimals give an error of at most $10\times\frac12 10^{-d}=5\times10^{-d}$, whatever their sizes. Eleven decimals therefore keep the rounding error within $5\times10^{-11}$, which is enough to confirm the nine decimals you were given. Ordinary double precision has ample room: its result agrees with a 35-digit evaluation to within $2\times10^{-12}$.

\subsection*{Rounding $\pi$ or $\ln2$ is a different error}

The bound \eqref{eq:K} lets the errors of the terms be independent. If you round a constant $c$ and use the same rounded value everywhere, the errors are linked. A term proportional to $c^{p_i}$ changes by $\delta T_i=p_iT_i\,\delta c/c$ to first order, so
\begin{equation}
\delta A_3\simeq S_c\frac{\delta c}{c},\qquad S_c=\sum_ip_iT_i .
\end{equation}
The values of $a_4$, $\zeta(3)$ and $\zeta(5)$ are held fixed, since they are computed from their own series. For $\ln2$,
\begin{align}
S_L&=4(0.32060)+2(-6.58595)-226.51604\nonumber\\
&=1.28240-13.17190-226.51604\simeq-238.406 .
\end{align}
For $\pi$, which enters five terms,
\begin{align}
S_\pi&=2(13.67636)+2(-6.58595)+4(-10.77814)\nonumber\\
&\quad+2(-226.51604+208.37050)\simeq-65.223 .
\end{align}
The two largest terms both contain $\pi^2$, so an error in $\pi$ changes them in the same proportion and largely cancels between them. Only one of the two contains $\ln2$, so an error there has no such partner. Grouping the two terms as $\pi^2(\dots)$ does not help with this, because the subtraction inside the parentheses still depends on $\ln2$.

Two trials show the size of the effect. Using $\ln2=0.6931$, a relative change of $-6.807\times10^{-5}$, the formula predicts
\begin{equation}
(-238.406)(-6.807\times10^{-5})=+0.01623,
\end{equation}
and direct re-evaluation also gives $+0.01623$. Using $\pi=3.1416$, a relative change of $+2.338\times10^{-6}$, shifts the result by $-1.525\times10^{-4}$, again as predicted. For equal relative errors, $\ln2$ does about $3.7$ times more damage than $\pi$.

The constant that looks hardest is less critical. Only one term contains $a_4$, so its sensitivity is $S_{a_4}=17.249$, about fourteen times smaller in magnitude than that of $\ln2$.

\subsection*{Could a coefficient still be miscopied?}

Changing the numerator of one coefficient by one unit shifts $A_3$ by $|T_i|$ divided by the magnitude of that numerator. In the ten-term form the smallest such shift comes from the rational term:
\begin{equation}
\frac{5.45119599}{28259}=1.929\times10^{-4}.
\end{equation}
A larger integer change gives a proportionally larger shift. Agreement through the ninth decimal therefore rules out a single wrong numerator, if the quoted target is right. It does not rule out several errors that compensate, and it does not test the diagram calculation behind the formula.

Your four-digit sum could not have served as this check. Its error of $0.0484$ is about 250 times the smallest shift, so a misprint could have hidden inside it.

\subsection*{How much accuracy the physics needs}

With $\alpha/\pi=2.32281946\times10^{-3}$, the three-loop term contributes
\begin{equation}
A_3\left(\frac{\alpha}{\pi}\right)^3=1.4804\times10^{-8}
\end{equation}
to $a_e$. An error $\delta A_3$ is multiplied by $(\alpha/\pi)^3\simeq1.253\times10^{-8}$, so your error of $0.0484$ would change $a_e$ by about $6\times10^{-10}$. Measurements of $a_e$ reach roughly $10^{-13}$, so that error would matter. At that level $A_3$ is needed to about $10^{-5}$, and the later decimals serve mainly to check the formula. The complete numerical output follows below.

\section*{Calculated quantities}
\begin{verbatim}
Li4(1/2), series      = 0.51747906167390
Li4(1/2), integral    = 0.51747906167389938633
zeta(3), series       = 1.2020569031596
zeta(5), series       = 1.0369277551434
ln 2                  = 0.69314718055995
pi                    = 3.14159265358979
N, partial sum, true remainder, upper bound, error in A3:
   5  0.51746235050154  1.671e-05  2.411e-05  5.570e-04
  10  0.51747900969892  5.197e-08  6.670e-08  1.732e-06
  20  0.51747906166969  4.209e-12  4.904e-12  1.403e-10
  30  0.51747906167390  9.031e-16  1.008e-15  3.010e-14
terms that guarantee an A3 error below 1e-12: 26
term, coefficient, value, |value|/A3, running sum:
  pi^2 zeta(3)        83/72    13.67635508956   11.578    13.67635508956
  zeta(5)           -215/24    -9.28914447316    7.864     4.38721061640
  Li4(1/2)            100/3    17.24930205580   14.603    21.63651267219
  ln^4 2              25/18     0.32060430359    0.271    21.95711697578
  pi^2 ln^2 2        -25/18    -6.58594608428    5.575    15.37117089150
  pi^4            -239/2160   -10.77813553571    9.124     4.59303535579
  zeta(3)            139/18     9.28255052995    7.858    13.87558588575
  pi^2 ln 2          -298/9  -226.51604024771  191.761  -212.64045436197
  pi^2            17101/810   208.37049983090  176.400    -4.26995453107
  rational       28259/5184     5.45119598765    4.615     1.18124145659
A3, double precision  = 1.181241456587
A3, high precision    = 1.18124145658720001
largest |term| / A3   = 191.76
pi^2 ln 2 + pi^2 pair = -18.1455404168
other eight terms     = 19.3267818734
sum of |terms|        = 507.519774
amplification K       = 429.65
digits lost, log10 K  = 2.63
significant digits per term, resulting sum, error, bound:
   3  0.2710000000  -9.102e-01  2.538e+00
   4  1.2296000000  +4.836e-02  2.538e-01
   6  1.1808640000  -3.775e-04  2.538e-03
   8  1.1812412000  -2.566e-07  2.538e-05
  11  1.1812414538  -2.797e-09  2.538e-08
replaced constant, relative change, predicted and actual shift:
  ln 2 -> 0.6931: -6.8067e-05  +1.622759e-02  +1.622756e-02
  ln 2: shift per unit relative change = -238.406
  pi -> 3.1416: +2.3384e-06  -1.525193e-04  -1.525197e-04
  pi: shift per unit relative change = -65.223
smallest one-unit numerator shift = 1.9290e-04
alpha/pi              = 2.3228194642e-03
A3 (alpha/pi)^3       = 1.48042036e-08
\end{verbatim}
